# Si-O-Si bending in disiloxane: Hartree-Fock, MP2 and polarisation functions: test program

```python
"""Si-O-Si bending of disiloxane, H3Si-O-SiH3, from HF and frozen-core MP2.

Result under test: the equilibrium angle and the linearisation barrier
B = E(180 deg) - min E, with and without d functions on Si and O.
theta = Si-O-Si angle, rho = 180 deg - theta, r = Si-O length (both equal),
u = (r0/r)^2 - 1, W = E(180 deg) - E(140 deg), positive if bent is lower.
The surface f(rho) + g(rho) u + k u^2 is minimised over u at each angle.
Internal units: meV, angstrom, radian. Lengths are printed in nm.
"""
import os
for name in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[name] = '1'
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, mp, lib
from pyscf.data import elements

lib.num_threads(1)
MEV = 1000 * sc.value('Hartree energy in eV')
KJMOL = sc.e * sc.N_A * 1e-6            # one meV in kJ/mol
SYMBOLS = ['O'] + ['Si', 'H', 'H', 'H'] * 2
SI_H, O_SI_H, STEP = 1.48, 109.5, 0.04
ANGLES = np.array([180., 160., 140., 120.])
METHODS = ['HF', 'MP2']


def shells(name, element, l_max=9):
    return [s for s in gto.basis.load(name, element) if s[0] <= l_max]


def basis_set(name, l_si, l_o):
    return {'Si': shells(name, 'Si', l_si), 'O': shells(name, 'O', l_o),
            'H': shells('def2-svp', 'H', 0)}


BASES = {'no d': basis_set('def2-svp', 1, 1),
         'd on O': basis_set('def2-svp', 1, 2),
         'd on Si': basis_set('def2-svp', 2, 1),
         'd on both': basis_set('def2-svp', 2, 2),
         'TZ': basis_set('def2-tzvp', 9, 9)}


def geometry(theta, r, tilt=0.0):
    """Cartesian positions; tilt (deg) leans each SiH3 axis in the plane."""
    half, t, cone = np.radians([theta / 2, tilt, O_SI_H])
    axis = np.array([np.sin(half), np.cos(half), 0])
    perp = np.array([np.cos(half), -np.sin(half), 0])
    a = np.cos(t) * axis + np.sin(t) * perp
    p = np.cos(t) * perp - np.sin(t) * axis
    z = np.array([0, 0, 1.0])
    side = [r * axis]
    for f in np.radians([0, 120, 240]):
        side.append(r * axis + SI_H * (-np.cos(cone) * a + np.sin(cone)
                                       * (np.cos(f) * p + np.sin(f) * z)))
    side = np.array(side)
    return np.vstack([np.zeros((1, 3)), side, side * [-1, 1, 1]])


def molecule(basis, xyz, symbols):
    atoms = [[s, tuple(x)] for s, x in zip(symbols, xyz.tolist())]
    return gto.M(atom=atoms, basis=BASES[basis], verbose=0, parse_arg=False)


def core_count(symbols):
    return 5 * symbols.count('Si') + symbols.count('O')


last_density = {}


def energies(basis, xyz, symbols=SYMBOLS):
    """HF and MP2 total energies (meV) with density-fitted integrals."""
    mol = molecule(basis, xyz, symbols)
    mf = scf.RHF(mol).density_fit(auxbasis='def2-tzvp-jkfit')
    mf.conv_tol, mf.chkfile = 1e-9, None
    key = (basis, len(symbols))
    mf.kernel(dm0=last_density.get(key))
    assert mf.converged
    last_density[key] = np.asarray(mf.make_rdm1())
    core, n_occ = core_count(symbols), mol.nelectron // 2
    occ = mf.mo_coeff[:, core:n_occ]
    vir = mf.mo_coeff[:, n_occ:]
    fit = np.concatenate([occ.T @ lib.unpack_tril(np.asarray(b)) @ vir
                          for b in mf.with_df.loop()])
    g = np.tensordot(fit, fit, axes=(0, 0))          # (ia|jb)
    gap = mf.mo_energy[core:n_occ, None] - mf.mo_energy[None, n_occ:]
    pair = np.sum(g * (2 * g - g.transpose(0, 3, 2, 1))
                  / (gap[:, :, None, None] + gap))
    return np.array([mf.e_tot, mf.e_tot + pair]) * MEV


def terms(rho, u):
    rho, u = np.broadcast_arrays(np.asarray(rho, float), u)
    return np.stack([rho**0, rho**2, rho**3, rho**4,
                     u, u * rho**2, u * rho**4, u**2], axis=-1)


def scan(basis, r0):
    """Eight energies fix the eight surface coefficients of each method."""
    nodes = [(t, 0) for t in ANGLES] + [(180., -1), (140., -1),
                                        (140., 1), (120., 1)]
    e = np.array([energies(basis, geometry(t, r0 + s * STEP))
                  for t, s in nodes])
    rho = np.radians([180 - t for t, s in nodes])
    u = np.array([(r0 / (r0 + s * STEP))**2 - 1 for t, s in nodes])
    c = np.linalg.solve(terms(rho, u), e - e[0])
    assert np.all(c[7] > 0)
    return dict(r0=r0, c=c, zero=e[0], direct=dict(zip(nodes, e)))


def bond(s, m, rho):
    """Relaxed Si-O length for method m."""
    c, rho = s['c'][:, m], np.asarray(rho, float)
    u = -(c[4] + c[5] * rho**2 + c[6] * rho**4) / (2 * c[7])
    return s['r0'] / np.sqrt(1 + u)


def surface(s, m, rho, r):
    return terms(rho, (s['r0'] / r)**2 - 1) @ s['c'][:, m]


def curve(s, m, rho):
    """Relaxed bending energy relative to the linear molecule."""
    return (surface(s, m, rho, bond(s, m, rho))
            - surface(s, m, 0.0, bond(s, m, 0.0)))


def minimum(function):
    rho = np.radians(np.arange(0, 60.001, 0.01))
    v = function(rho)
    i = np.argmin(v)
    return 180 - np.degrees(rho[i]), v[0] - v[i]


def lowest_bend_level(potential, kinetic):
    """Lowest level of -kinetic*(1/rho)d(rho d/drho)+V, and mean rho."""
    n = 1500
    h = np.radians(60) / n
    rho = (np.arange(n) + 0.5) * h
    edge = np.arange(1, n) * h
    off = -kinetic * edge / (h**2 * np.sqrt(rho[:-1] * rho[1:]))
    w, vec = eigh_tridiagonal(2 * kinetic / h**2 + potential(rho), off,
                              select='i', select_range=(0, 0))
    return w[0], np.sum(rho * vec[:, 0]**2)


# Fitted integrals and MP2 sum against four-index integrals: silanol bend.
silanol = ['O', 'Si', 'H', 'H', 'H', 'H']
bend_df, bend_exact = np.zeros(2), np.zeros(2)
for theta, sign in ((180., 1), (140., -1)):
    xyz = geometry(theta, 1.65)[:6]
    xyz[5] *= 0.96 / 1.65                 # far Si replaced by a hydrogen
    bend_df += sign * energies('d on both', xyz, silanol)
    ref = scf.RHF(molecule('d on both', xyz, silanol))
    ref.conv_tol, ref.chkfile = 1e-10, None
    ref.kernel()
    e2 = mp.MP2(ref, frozen=core_count(silanol)).kernel()[0]
    bend_exact += sign * np.array([ref.e_tot, ref.e_tot + e2]) * MEV
assert np.max(np.abs(bend_df - bend_exact)) < 1.0

plain, polar = scan('no d', 1.69), scan('d on both', 1.65)
levels = [(b, m, s) for b, s in (('no d', plain), ('d on both', polar))
          for m in (0, 1)]

# Direct energies at geometries that were not used in the fits.
# Tolerance: the stretch constant k is shared by all angles.
held = []
for b, s, theta in (('no d', plain, 150.), ('d on both', polar, 150.),
                    ('d on both', polar, 180.)):
    q = np.radians(180 - theta)
    r = float(bond(s, 1, q))
    direct = energies(b, geometry(theta, r)) - s['zero']
    held.append(direct - [surface(s, m, q, r) for m in (0, 1)])
held = np.array(held)
assert np.max(np.abs(held)) < 2.0

# Placement of d functions, all at r = 1.65 angstrom.
place = {'no d': plain['direct'][180., -1] - plain['direct'][140., -1]}
for b in ('d on O', 'd on Si'):
    place[b] = (energies(b, geometry(180, 1.65))
                - energies(b, geometry(140, 1.65)))
place['d on both'] = polar['direct'][180., 0] - polar['direct'][140., 0]

# SiH3 tilt at 140 deg; it vanishes by symmetry at 180 deg.
lean = [energies('d on both', geometry(140, 1.65, t)) for t in (-3, 3)]
bowl = lean[0] + lean[1] - 2 * polar['direct'][140., 0]
assert np.all(bowl > 0)
tilt_gain = (lean[1] - lean[0])**2 / (8 * bowl)

# Triple-zeta correction along the polarised MP2 path.
q3 = np.radians([0., 20., 40.])
path3 = bond(polar, 1, q3)
tz = np.array([energies('TZ', geometry(180 - np.degrees(q), r))
               for q, r in zip(q3, path3)])
correction = []
for m in (0, 1):
    d = tz[:, m] - surface(polar, m, q3, path3)
    correction.append(np.linalg.solve(q3[1:, None] ** np.array([2, 4]),
                                      d[1:] - d[0]))


def path_curve(m, rho):
    return (surface(polar, m, rho, bond(polar, 1, rho))
            - surface(polar, m, 0.0, bond(polar, 1, 0.0)))


def tz_curve(m, rho):
    a, b = correction[m]
    return path_curve(m, rho) + a * rho**2 + b * rho**4


# Effect of a bond that is 0.02 angstrom shorter at every angle.
q_w = np.radians([0., 40.])
short = surface(polar, 1, q_w, bond(polar, 1, q_w) - 0.02)
bond_effect = short[0] - short[1] + curve(polar, 1, q_w)[1]

# Zero-point bending on the triple-zeta MP2 curve.
m_sih3 = elements.MASSES[14] + 3 * elements.MASSES[1]
g_bend = 2 / path3[0]**2 * (1 / m_sih3 + 2 / elements.MASSES[8])
kinetic = sc.hbar**2 * g_bend / (2 * sc.atomic_mass * 1e-20) / sc.e * 1000
stiff = 2000.0
level_test = lowest_bend_level(lambda q: stiff * q**2 / 2, kinetic)[0]
level_true = np.sqrt(2 * kinetic * stiff)
assert abs(level_test / level_true - 1) < 1e-3
angle_tz, barrier_tz = minimum(lambda q: tz_curve(1, q))
level, mean_rho = lowest_bend_level(lambda q: tz_curve(1, q), kinetic)

rho4 = np.radians(180 - ANGLES)
print(f'Fixed: Si-H {SI_H/10:.3f} nm, O-Si-H {O_SI_H:.1f} deg')
print('Relaxed E(theta)-E(180) in meV at', ANGLES.astype(int), 'deg')
for b, m, s in levels:
    print(f' {METHODS[m]}, {b}:', np.round(curve(s, m, rho4), 1))
print('Relaxed Si-O length in nm at the same angles')
for b, m, s in levels:
    print(f' {METHODS[m]}, {b}:', np.round(bond(s, m, rho4) / 10, 4))
print('Equilibrium angle, barrier, rough curvature of the fit at 180 deg')
for b, m, s in levels:
    a, h = minimum(lambda q: curve(s, m, q))
    c = s['c'][:, m]
    curvature = 2 * (c[1] - c[5] * c[4] / (2 * c[7]))
    print(f' {METHODS[m]}, {b}: {a:.1f} deg, {h:.1f} meV = {h*KJMOL:.2f} '
          f'kJ/mol, {curvature:.0f} meV/rad^2')
w = np.array([[-curve(s, m, q_w)[1] for m in (0, 1)] for s in (plain, polar)])
print('W = E(180)-E(140), relaxed bonds, meV')
print(f' no d: HF {w[0,0]:.1f}, MP2 {w[0,1]:.1f}')
print(f' d on both: HF {w[1,0]:.1f}, MP2 {w[1,1]:.1f}')
print(f' effect of d: HF {w[1,0]-w[0,0]:.1f}, MP2 {w[1,1]-w[0,1]:.1f}')
print(f' effect of MP2: no d {w[0,1]-w[0,0]:.1f}, with d {w[1,1]-w[1,0]:.1f}')
print(f' interaction {w[1,1]-w[1,0]-w[0,1]+w[0,0]:.1f}')
print('W at fixed Si-O = 0.165 nm, meV')
for b, value in place.items():
    print(f' {b}: HF {value[0]:.1f}, MP2 {value[1]:.1f}')
print('Basis convergence on the polarised MP2 path')
for m in (0, 1):
    a1, h1 = minimum(lambda q: path_curve(m, q))
    a2, h2 = minimum(lambda q: tz_curve(m, q))
    print(f' {METHODS[m]} small: {a1:.1f} deg, {h1:.1f} meV')
    print(f' {METHODS[m]} TZ: {a2:.1f} deg, {h2:.1f} meV = '
          f'{h2*KJMOL:.2f} kJ/mol')
    print(f'  shift {a2-a1:.1f} deg, {h2-h1:.1f} meV')
print('Neglected effects, small polarised basis')
print(f' SiH3 tilt adds to W: HF {tilt_gain[0]:.1f}, '
      f'MP2 {tilt_gain[1]:.1f} meV')
print(f' Si-O shorter by 0.002 nm changes MP2 W by {bond_effect:.1f} meV')
print('Zero-point bending on the MP2 TZ curve')
print(f' level above minimum {level+barrier_tz:.1f} meV, '
      f'relative to linear {level:.1f} meV')
print(f' mean angle {180-np.degrees(mean_rho):.1f} deg, '
      f'minimum {angle_tz:.1f} deg')
print(f' kT at 300 K {1000*sc.k*300/sc.e:.1f} meV')
print('Tests')
for m in (0, 1):
    print(f' silanol E(180)-E(140), {METHODS[m]}: fitted {bend_df[m]:.2f}, '
          f'four-index {bend_exact[m]:.2f} meV')
print(f' largest surface error at unused points: '
      f'{np.max(np.abs(held)):.2f} meV')
print(f' oscillator level: solver {level_test:.3f}, '
      f'formula {level_true:.3f} meV')
print('all good')
```

Output:

```
Fixed: Si-H 0.148 nm, O-Si-H 109.5 deg
Relaxed E(theta)-E(180) in meV at [180 160 140 120] deg
 HF, no d: [  0.   47.8 206.2 564.4]
 MP2, no d: [  0.   15.4  88.1 315.4]
 HF, d on both: [  0.    2.7  42.5 237.2]
 MP2, d on both: [  0.  -14.2 -23.5  76.8]
Relaxed Si-O length in nm at the same angles
 HF, no d: [0.1661 0.1667 0.1685 0.1714]
 MP2, no d: [0.1687 0.1693 0.1712 0.1745]
 HF, d on both: [0.1636 0.1639 0.1649 0.1666]
 MP2, d on both: [0.1653 0.1657 0.1667 0.1685]
Equilibrium angle, barrier, rough curvature of the fit at 180 deg
 HF, no d: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 840 meV/rad^2
 MP2, no d: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 255 meV/rad^2
 HF, d on both: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 47 meV/rad^2
 MP2, d on both: 145.1 deg, 26.1 meV = 2.52 kJ/mol, -267 meV/rad^2
W = E(180)-E(140), relaxed bonds, meV
 no d: HF -206.2, MP2 -88.1
 d on both: HF -42.5, MP2 23.5
 effect of d: HF 163.7, MP2 111.6
 effect of MP2: no d 118.1, with d 66.0
 interaction -52.1
W at fixed Si-O = 0.165 nm, meV
 no d: HF -243.6, MP2 -162.6
 d on O: HF -64.0, MP2 -16.8
 d on Si: HF -140.3, MP2 -49.4
 d on both: HF -35.2, MP2 13.6
Basis convergence on the polarised MP2 path
 HF small: 180.0 deg, 0.0 meV
 HF TZ: 164.1 deg, 0.7 meV = 0.06 kJ/mol
  shift -15.9 deg, 0.7 meV
 MP2 small: 145.1 deg, 26.1 meV
 MP2 TZ: 145.9 deg, 18.9 meV = 1.82 kJ/mol
  shift 0.8 deg, -7.2 meV
Neglected effects, small polarised basis
 SiH3 tilt adds to W: HF 0.6, MP2 2.1 meV
 Si-O shorter by 0.002 nm changes MP2 W by 0.7 meV
Zero-point bending on the MP2 TZ curve
 level above minimum 6.6 meV, relative to linear -12.3 meV
 mean angle 149.1 deg, minimum 145.9 deg
 kT at 300 K 25.9 meV
Tests
 silanol E(180)-E(140), HF: fitted 240.70, four-index 240.77 meV
 silanol E(180)-E(140), MP2: fitted 253.52, four-index 253.81 meV
 largest surface error at unused points: 0.39 meV
 oscillator level: solver 31.002, formula 31.002 meV
all good
```
